# Exponential k-mesh convergence for a gapped chain band

Before a total-energy calculation for a semiconductor is run, someone has to choose the k mesh. If the energy error falls by a fixed factor for each added point, a tenfold tighter tolerance costs a fixed number of extra points; if it falls as a power of the mesh density, the same demand multiplies the number of points. This section works out which law holds, and with what constants, for a band that can be treated in closed form. It also shows when the mesh is too coarse for the exponential law to be visible, and what shifting the mesh does.

### The band and the counting of points

Take a chain of equally spaced atoms, spacing $a$, with site energies alternating between $+D$ and $-D$ and hopping $t$ between neighbours; $D,t>0$. Let $k$ be the wavenumber times $a$. Each atom couples to a left and a right neighbour with phases $e^{\mp ik}$, so the Bloch matrix has diagonal $\pm D$ and off-diagonal element $t(e^{ik}+e^{-ik})=2t\cos k$. Its eigenvalues are $\pm E(k)$ with

$$E(k)=\sqrt{D^2+4t^2\cos^2k}. \tag{1}$$

The gap is $2D$, at $k=\pi/2$. With the lower band filled by two electrons per cell, the energy per two-atom cell is $-2S$, where $S$ is the mean of $E$ over $k$. The mesh estimate is

$$S_N=\frac1N\sum_{j=0}^{N-1}E(k_j),\qquad k_j=\frac{2\pi j}{N}. \tag{2}$$

The interval $2\pi$ covers the Brillouin zone twice, because the cell has length $2a$ and $E$ has period $\pi$. For even $N$ the mesh therefore holds $N/2$ distinct points. These are the allowed wavenumbers of a closed ring of $N$ atoms, so the mesh error is also the finite-size error of that ring. For odd $N$, reducing the $k_j$ modulo $\pi$ gives the $N$ distinct points $\pi j/N$, which are those of the mesh with $2N$ points. Hence $S_N=S_{2N}$ for odd $N$, and even $N$ is assumed from here on.

### The error as a sum of Fourier coefficients

Since $E$ is smooth, even and of period $\pi$, it can be written $E(k)=\sum_n c_ne^{ink}$ with $c_n=c_{-n}$, $c_n=0$ for odd $n$, and

$$c_n=\frac1\pi\int_0^\pi E(k)\,e^{ink}\,dk\qquad(n\text{ even}). \tag{3}$$

The sine part of this integral vanishes under $k\to\pi-k$. The mesh average of $e^{ink}$ is 1 if $n$ is a multiple of $N$ and 0 otherwise. The term $n=0$ is $S$ itself, and the terms $\pm pN$ are equal, so

$$S_N-S=2\sum_{p=1}^\infty c_{pN}. \tag{4}$$

The mesh mistakes harmonics $N,2N,\dots$ for constants. The error is governed by how fast $c_n$ decays, and that depends on where $E$ ceases to be analytic for complex $k$.

### Branch points

Define $\kappa>0$ by

$$\sinh\kappa=\frac{D}{2t}. \tag{5}$$

With $2\cos^2k=1+\cos2k$ and $\cosh2\kappa=1+2\sinh^2\kappa=1+D^2/2t^2$,

$$E^2=D^2+2t^2+2t^2\cos2k=2t^2\,(\cosh2\kappa+\cos2k). \tag{6}$$

Put $k=x+iq$. The imaginary part of $\cos2k$ is $-\sin2x\,\sinh2q$, so off the real axis $E^2$ is real only on the lines $x=0$ and $x=\pi/2$ (modulo $\pi$). On the first, $\cos2k=\cosh2q>0$ and $E^2$ is positive. On the second, $\cos 2k=-\cosh2q$ and

$$E^2=-A(q)^2,\qquad A(q)=t\sqrt{2(\cosh2q-\cosh2\kappa)}=2t\sqrt{\sinh^2q-\sinh^2\kappa}, \tag{7}$$

which is negative for $|q|>\kappa$. The zeros of $E^2$ at $k=\pi/2\pm i\kappa$ are simple, so $E$ has square-root branch points there. With cuts running from them to $\pm i\infty$, the root with positive real part is analytic everywhere else.

At the branch point the two bands $\pm E$ meet at mid-gap. A state at that energy has $k=\pi/2+i\kappa$, and its amplitude falls by $e^{-\kappa}$ from one atom to the next. The same number will set the mesh error.

### Moving the contour

In (3) take $n\ge2$ and push the path from the real axis up to height $Y$. The vertical sides at $0$ and $\pi$ cancel by periodicity. On the top $|E|$ grows as $e^{Y}$ while $|e^{ink}|=e^{-nY}$, so that piece vanishes as $Y\to\infty$. What remains runs down the left side of the cut and up its right side.

To find $E$ on the two sides, set $x=\pi/2+\epsilon$. Then the imaginary part of $\cos2k$ is $+\sin2\epsilon\,\sinh2q$, positive on the right. There $E^2=-A^2+i0$ and the root with positive real part is $E=+iA$; on the left $E=-iA$. With $dk=i\,dq$ and $e^{ink}=(-1)^{n/2}e^{-nq}$,

$$c_n=\frac1\pi\int_\kappa^\infty i\,dq\,(-1)^{n/2}e^{-nq}\,\big[iA-(-iA)\big]
=-\frac2\pi(-1)^{n/2}\int_\kappa^\infty A(q)\,e^{-nq}\,dq. \tag{8}$$

Let $s=(-1)^{N/2}$, so that $(-1)^{pN/2}=s^p$. Inserting (8) in (4) and summing $\sum_{p\ge1}s^pe^{-pNq}=s/(e^{Nq}-s)$ gives

$$S_N-S=-\frac{4s}{\pi}\int_\kappa^\infty\frac{A(q)}{e^{Nq}-s}\,dq. \tag{9}$$

No approximation has been made. The integrand is positive, so the sign of the error is $-s$. When $N$ is a multiple of 4 the mesh contains the band minimum $k=\pi/2$ and $S_N$ is too low; when $N=4m+2$ it is too high. Two successive even meshes thus bracket the exact mean.

Because the integrand has one sign, nothing can cancel the leading decay. For $q\ge\kappa$ the factor $1/(e^{Nq}-s)$ lies between $e^{-Nq}/(1+e^{-N\kappa})$ and $e^{-Nq}/(1-e^{-N\kappa})$, so $|S_N-S|$ lies within these same factors of $2|c_N|$.

### The law for large N

Put $q=\kappa+y$. By the addition theorem,

$$A^2=2t^2\big[\sinh2\kappa\,\sinh2y+\cosh2\kappa\,(\cosh2y-1)\big]
=4t^2y\,\sinh2\kappa\,\big[1+y\coth2\kappa+O(y^2)\big],$$

and therefore

$$A=2t\sqrt{y\sinh2\kappa}\,\Big[1+\tfrac12y\coth2\kappa+O(y^2)\Big]. \tag{10}$$

The integrals needed are $\int_0^\infty y^{1/2}e^{-Ny}dy=\tfrac12\sqrt\pi\,N^{-3/2}$ and $\int_0^\infty y^{3/2}e^{-Ny}dy=\tfrac34\sqrt\pi\,N^{-5/2}$. Their ratio is $3/(2N)$, which multiplies $\tfrac12\coth2\kappa$. Keeping $p=1$,

$$S_N-S\simeq-s\,\frac{4t}{\sqrt\pi}\,\sqrt{\sinh2\kappa}\;\frac{e^{-\kappa N}}{N^{3/2}}\left[1+\frac{3\coth2\kappa}{4N}+\dots\right]. \tag{11}$$

The rate is $\kappa=\operatorname{arcsinh}(D/2t)$ per point of the $2\pi$ mesh, or $2\kappa$ per distinct point. The factor $N^{-3/2}$ comes from the square root at the branch point. It raises the apparent rate: from (11), $-d\ln|S_N-S|/dN\simeq\kappa+3/(2N)$, so a pure exponential fitted to a few meshes gives too large a rate.

For a small gap $\coth2\kappa\simeq1/2\kappa$ and the correction in (11) is $3/(8\kappa N)$. The law thus needs $\kappa N$ well above 1.

### Closed gap and flat band

When $\kappa N\ll1$ the mesh does not resolve the gap, and the limit $D=0$ applies. Then $A=2t\sinh q$, and $\int_0^\infty\sinh q\,e^{-nq}dq=1/(n^2-1)$ gives $c_n=-(4t/\pi)(-1)^{n/2}/(n^2-1)$. For large $N$,

$$S_N-S\simeq-\frac{8t}{\pi N^2}\sum_{p=1}^\infty\frac{s^p}{p^2}
=\begin{cases}-4\pi t/(3N^2), & N=4m,\\[2pt] +2\pi t/(3N^2), & N=4m+2,\end{cases} \tag{12}$$

since the sum is $\pi^2/6$ for $s=1$ and $-\pi^2/12$ for $s=-1$. A narrow-gap insulator on a mesh this coarse follows the power law approximately, and the meshes that contain the band minimum have nearly twice the error of the others. Both statements become exact only as $\kappa N\to0$ at large $N$, and the approach is slow: near $N=400$ the ratio of the two errors is 1.98 at $\kappa N=0.01$, 1.84 at 0.1 and 1.49 at 0.5.

In the opposite limit $D\gg t$, (5) gives $\kappa\simeq\ln(D/t)$, so, apart from the factor $N^{-3/2}$ in (11), each added point of the $2\pi$ mesh multiplies the error by about $t/D$. Expanding (1) in powers of $t^2/D^2$ shows why: the harmonic $N$ first appears in the term of order $t^N/D^{N-1}$, which corresponds to $N$ hops, once around the ring.

### Shifted meshes

Let all points be displaced by a fraction $f$ of the step, $k_j=2\pi(j+f)/N$. The terms $\pm pN$ acquire phases $e^{\pm2\pi ipf}$, and (4) becomes

$$S_N^{(f)}-S=2\sum_{p=1}^\infty c_{pN}\cos(2\pi pf). \tag{13}$$

For $f=1/2$ the cosine is $(-1)^p$, which turns $s$ into $-s$ in (9). The rate is unchanged.

For $f=1/4$ the odd terms vanish, the leading error is $-2c_{2N}$, and the rate doubles. This is not a free gain. The quarter-shifted mesh does not map onto itself under $k\to-k$, so all its $N/2$ distinct points must be computed. For $\kappa N$ above 1 the unshifted mesh of $2N$ points has an error of nearly the same size, and symmetry reduces its $N$ distinct points to $N/2+1$.

### Numbers for a chain with a 1.4 eV gap

Take $D=0.70$ eV, $t=3.50$ eV and $a=0.25$ nm. Then $D/2t=0.1000$, $\kappa=0.09983$, and the decay length $a/\kappa$ is 2.50 nm. At $N=40$ the ingredients of (11) are $4t/\sqrt\pi=7.90$ eV, $\sqrt{\sinh2\kappa}=0.448$, $N^{-3/2}=3.95\times10^{-3}$ and $e^{-\kappa N}=0.01844$. Their product is

$$7.90\ \text{eV}\times0.448\times3.95\times10^{-3}\times0.01844=0.258\ \text{meV}.$$

The direct sum gives an error of $-0.283$ meV, larger in size by the factor 1.097. Further values are:

| $N$ | direct error (meV) | direct / leading law |
|---|---|---|
| 20 | $-6.60$ | 1.228 |
| 22 | $+4.26$ | 1.117 |
| 40 | $-0.283$ | 1.097 |
| 80 | $-1.76\times10^{-3}$ | 1.046 |
| 160 | $-2.07\times10^{-7}$ | 1.023 |

In each of these rows the integral (9) was tested against the direct sum, and they agree to one part in $10^7$. At $N=160$ the first correction in (11) is 0.0238, against an observed excess of 0.0234.

The ratio drops sharply between $N=20$ and $N=22$ because of the second alias. By (8) $c_{2N}$ is always negative, so it adds to the error when $s=1$ and reduces it when $s=-1$. Its size relative to $c_N$ is 4.5 % at $N=20$ and 3.7 % at $N=22$, slightly below the leading estimate $2^{-3/2}e^{-\kappa N}$.

The local rate between $N=40$ and 44 is 0.138, some 38 % above $\kappa$. Between 320 and 324 it is still 0.1045. Once the factor $N^{-3/2}$ is divided out, these become 0.1021 and 0.0999.

The energy per cell is $-2S_N$, so its error is twice that of the mean. It stays within 1 meV from $N=36$ on, and within 1 µeV from $N=92$ on, which are 18 and 46 distinct points. A thousandfold gain in accuracy costs a factor of about 2.6 in points; under the $N^{-2}$ law (12) it would cost about 32.

At $N=40$ a half-step shift gives $+0.279$ meV, and a quarter-step shift gives $+1.760\times10^{-3}$ meV, nearly opposite to the unshifted error at $N=80$. The odd mesh $N=41$, with 41 distinct points, has an error of $+1.39\times10^{-3}$ meV, in line with the 40 distinct points of $N=80$.

### Temperature

At temperature $T$ with the chemical potential at mid-gap, each $k$ contributes $\ln(1+e^{E/k_BT})+\ln(1+e^{-E/k_BT})=2\ln[2\cosh(E/2k_BT)]$ to the logarithm of the partition function. In the grand potential $E$ is thus replaced by $g=2k_BT\ln[2\cosh(E/2k_BT)]$. The product formula for the hyperbolic cosine gives

$$g=2k_BT\Big[\ln2+\sum_{m=0}^\infty\ln\Big(1+\frac{E^2}{\omega_m^2}\Big)\Big],\qquad\omega_m=(2m+1)\pi k_BT. \tag{14}$$

Define $\kappa_m$ by $\sinh\kappa_m=\sqrt{D^2+\omega_m^2}/2t$. As in (6), $\omega_m^2+E^2=2t^2(\cosh2\kappa_m+\cos2k)=t^2e^{2\kappa_m}|1+e^{-2\kappa_m+2ik}|^2$. Its logarithm is a constant plus $2\sum_{j\ge1}(-1)^{j+1}e^{-2j\kappa_m}\cos(2jk)/j$. The mesh retains $2j=pN$, which contributes $-(4/N)\sum_p s^pe^{-pN\kappa_m}/p=(4/N)\ln(1-se^{-N\kappa_m})$. Hence the mesh error of the mean of $g$ is

$$\frac{8k_BT}{N}\sum_{m=0}^\infty\ln\big(1-s\,e^{-N\kappa_m}\big). \tag{15}$$

For $N\to\infty$ the term $m=0$ dominates, and the rate is (5) with $D$ replaced by $\sqrt{D^2+\pi^2k_B^2T^2}$. At 300 K, $\pi k_BT=81$ meV, and the rate rises by 0.67 %.

At $N=40$, however, the error is $-0.283$ meV, the same as at zero temperature to the six digits printed. The reason is that many terms of (15) still contribute. For small $\kappa_m$ and $\omega_m\ll D$, $\kappa_m\simeq\kappa+\omega_m^2/(4tD)$, so the exponents of the first two terms differ by $8N(\pi k_BT)^2/(4tD)$, which is 0.2 here. The sum is then close to an integral over $\omega$, its zero-temperature limit. The thermal rate takes over when this difference is large. It grows in proportion to $N$; with the exact $\kappa_m$ it passes 1 near $N=190$ and reaches 5 only near $N=960$. Near $N=930$ the error is still 96 % of its zero-temperature value, and at $N=2400$ it is 58 %.

### Comparison with GaAs, and limits of the result

The parameters lie roughly in the regime of GaAs, which has two unlike atoms per cell, a direct gap near 1.4 eV and upper valence bands several eV wide. The chain is not a calculation of GaAs. One value is far from typical: the band-edge mass of the chain, $\hbar^2D/(4t^2a^2)$, is several times lighter than that of electrons in GaAs. For small $\kappa$, (5) reads $\kappa\simeq a\sqrt{m^*D}/\hbar$, so at fixed gap and spacing a mass four times larger would double the rate.

For this chain, where $\pi k_BT\ll D$, the gap matters more than room temperature. That ceases to hold once $\pi k_BT$ is comparable with $D$: for $D=0.04$ eV, going to 300 K lowers the mesh for 1 µeV from 778 to 518. Semilocal functionals tend to underestimate the gap. If the gap is halved with $t$ fixed, $D=0.35$ eV gives $\kappa=0.0500$, and the meshes for 1 meV and 1 µeV grow from 36 and 92 to 54 and 158. A mesh converged for the true gap can therefore be too coarse for the computed one. Lowering the gap by 0.1 eV changes the requirements only to 38 and 98.

If the bonds alternate, with hoppings $t(1\pm\delta)$, the squared off-diagonal element is $2t^2(1+\delta^2)+2t^2(1-\delta^2)\cos2k=4t^2\delta^2+4t^2(1-\delta^2)\cos^2k$. The band keeps the form (1) with $D^2\to D^2+4t^2\delta^2$ and $t^2\to t^2(1-\delta^2)$. For $\delta=0.05$ the gap becomes 1.57 eV and the rate 0.112, a rise of 12 %.

A real crystal also disperses sideways. On a square lattice of alternating sites, $\cos k$ in (1) becomes $\cos k_x+\cos k_y$. At fixed $k_y$ the branch points obey $\cos k_x=-\cos k_y\pm iD/2t$. With $k_x=x+iy$ this requires $|\sin x|\sinh|y|=D/2t$, hence $\sinh|y|\ge D/2t$: no line converges at a rate below $\kappa$. On a $40\times40$ mesh the error of the mean is $-0.094$ meV with the same $t$, and $-9\times10^{-4}$ meV if $t$ is halved to keep the band width. In these cases the chain overstates the error at equal $N$ per direction. The error of the square mesh comes mainly from the diagonal harmonics $(N,\pm N)$. With $u,v=(k_x\pm k_y)/2$ one has $\cos k_x+\cos k_y=2\cos u\cos v$, the harmonic $(N,N)$ is $e^{2iNu}$, and its rate is $2\operatorname{arcsinh}(D/4t)$, which is 0.1000 for $t=3.50$ eV. Its sign does not alternate: the error is negative at $N=20$ and 22 and at 40 and 42 alike, so successive even meshes do not bracket the exact mean as they do in the chain.

The rate $\kappa$ no longer applies when the integrand has singularities nearer the real axis. In a metal or a doped band at zero temperature, the occupation jumps at real $k$, and no exponential decay remains. Fock exchange with a periodically summed Coulomb interaction, as in Hartree–Fock and hybrid functionals, is singular at zero momentum transfer even in an insulator. For this chain with a $1/r$ interaction its mesh error falls as $\ln N/N$ if the singular term is dropped, and as $N^{-3}$ once the constant shift of the interaction is corrected. In a spectrum computed with broadening $\eta$, the integrand $1/(\omega+i\eta-E)$ has a pole where $E(k)=\omega+i\eta$. For $\omega$ inside the band and small $\eta$ this lies at a distance of about $\eta/|dE/dk|$ from the real axis. Near a band edge, where $dE/dk$ is small, this estimate is too large and the pole must be located exactly: at $\omega=0.72$ eV and $\eta=0.2$ eV it lies at 0.055, against an estimate of 0.122. Where the distance of the pole is smaller than $\kappa$ it sets the rate, so a mesh that converges the total energy can be far too coarse for the spectrum. The numerical output below lists the computed mesh errors and rates.

## Table of computed values

```
half gap D = 0.70 eV, gap 2D = 1.40 eV
hopping t = 3.50 eV, atomic spacing a = 0.25 nm
band width = 6.335 eV
D/2t = 0.1000
kappa = 0.099834 per point of the 2 pi mesh
2 kappa = 0.199668 per distinct point
decay length a/kappa = 2.504 nm
exact mean of E = 4.54959215 eV
mesh error of mean E: N, direct (meV), leading law (meV), ratio
    10  4.93021e+01  4.12643e+01 1.1948
    20 -6.60237e+00 -5.37596e+00 1.2281
    22  4.26288e+00  3.81638e+00 1.1170
    40 -2.83004e-01 -2.58085e-01 1.0966
    42  2.12186e-01  1.96455e-01 1.0801
    80 -1.76008e-03 -1.68237e-03 1.0462
   160 -2.06932e-07 -2.02202e-07 1.0234
first correction 3coth(2kappa)/4N at N=160: 0.0238
local rate from N to N+4: N, raw, with N^(-3/2) removed
    40 0.137883 0.102142
    80 0.118650 0.100354
   160 0.109231 0.099971
   320 0.104528 0.099870
odd mesh N=41: error = 1.3873e-03 meV
N=40, half-step shift: error = 2.7948e-01 meV
N=40, quarter-step shift: error = 1.7597e-03 meV
even N for 1 meV per cell: 36
even N for 1 ueV per cell: 92
neglected effects
300 K: kT = 25.852 meV, pi kT = 81.22 meV
300 K: rate = 0.100502, change = 0.669 %
300 K: error at N=40 = -2.83004e-01 meV
gap halved: rate = 0.049979
  even N for 1 meV: 54, for 1 ueV: 158
gap lowered by 0.1 eV: rate = 0.092724
  even N for 1 meV: 38, for 1 ueV: 98
5 % bond alternation: gap = 1.5652 eV, rate = 0.111711
square lattice, same hopping:
  error N=20: -2.7330e+00 meV, N=40: -9.4268e-02 meV
square lattice, same band width:
  error N=20: -1.9009e-01 meV, N=40: -9.0539e-04 meV
```
